\section*{Kondo disorder in a doped-semiconductor model}

Consider a model of a heavily doped semiconductor in which some donors hold an unpaired electron spin, while the other electrons conduct. Each spin couples antiferromagnetically to its neighbouring conduction site through $J\,\mathbf S\cdot\mathbf s$, with $J>0$. The conduction electrons screen it below its Kondo temperature $T_K$. Site energies $\epsilon$, measured from the Fermi level, are Gaussian with mean zero and variance $W^2$. The spins are independent of each other.

\subsection*{Step 1: from site energy to Kondo temperature}

Let each conduction site be broadened to a half-width $\Delta$. Its density of states per spin at the Fermi level is
\begin{equation}
\rho(\epsilon)=\frac{1}{\pi}\,\frac{\Delta}{\epsilon^2+\Delta^2}.
\end{equation}
Take the one-loop weak-coupling formula $k_BT_K=D\,e^{-1/(\rho J)}$, with the same cutoff $D$ at every site. Then
\begin{equation}
T_K=T_0e^{-\lambda\epsilon^2},\qquad
\lambda=\frac{\pi}{\Delta J},\qquad
T_0=\frac{D}{k_B}e^{-\pi\Delta/J}.
\end{equation}
A site far from the Fermi level therefore has an exponentially small $T_K$.

\subsection*{Step 2: the distribution}

The condition $T_K<T$ means $|\epsilon|>\sqrt{\ln(T_0/T)/\lambda}$. For $T<T_0$ the Gaussian tails give the fraction of such spins:
\begin{equation}
n(T)=\operatorname{erfc}\sqrt{\alpha\ln(T_0/T)},\qquad
\alpha=\frac{1}{2\lambda W^2}=\frac{\Delta J}{2\pi W^2}.
\end{equation}
Differentiating $n$ at $T=T_K$ gives
\begin{equation}
P(T_K)=\sqrt{\frac{\alpha}{\pi}}\;
\frac{T_K^{\alpha-1}}{T_0^{\alpha}\sqrt{\ln(T_0/T_K)}},\qquad 0<T_K<T_0.
\end{equation}
This is a power law with a logarithmic factor.

\subsection*{Step 3: the smallest screened spin}

Replace each Kondo singlet by two spins one-half with exchange $K=k_BT_K$. A field $B$ acts on the donor spin alone; write $b=g\mu_BB$. The four levels are
\begin{equation}
\frac K4\pm\frac b2,\qquad -\frac K4\pm\frac12\sqrt{K^2+b^2}.
\end{equation}
At $b=0$ they form a singlet and a triplet separated by $K$. With $x=T_K/T$ and $C=(g\mu_B)^2/(4k_B)$, the partition function gives the susceptibility $\chi$ (moment per field) and heat capacity $c$ of one pair:
\begin{equation}
\chi=\frac CT F(x),\qquad
F=\frac{2\left[e^{-x}+(1-e^{-x})/x\right]}{1+3e^{-x}},
\end{equation}
\begin{equation}
c=k_BG(x),\qquad G=\frac{3x^2e^{-x}}{(1+3e^{-x})^2}.
\end{equation}
For $T\gg T_K$ the spin is free, $\chi\to C/T$. For $T\ll T_K$ it is screened, $\chi\to2C/T_K$.

\subsection*{Step 4: the average}

Let $L=\ln(T_0/T)$. Averaging $F$ over $P(T_K)$ gives
\begin{equation}
\bar\chi=\frac CT\left(\frac T{T_0}\right)^{\alpha}\sqrt{\frac\alpha\pi}
\int_0^{T_0/T}\frac{x^{\alpha-1}F(x)}{\sqrt{L-\ln x}}\,dx .
\end{equation}
For $0<\alpha<1$ the integral of $x^{\alpha-1}F$ converges at both ends, since $F\to1$ at small $x$ and $F\to2/x$ at large $x$. As $T\to0$ the root thus tends to $\sqrt L$ over the range that contributes. The same holds for $G$, so
\begin{equation}
\bar\chi\simeq\frac{C}{T_0}\sqrt{\frac{\alpha}{\pi L}}\,A_\chi\left(\frac T{T_0}\right)^{\alpha-1},\qquad
\frac{\bar c}{T}\simeq\frac{k_B}{T_0}\sqrt{\frac{\alpha}{\pi L}}\,A_c\left(\frac T{T_0}\right)^{\alpha-1},
\end{equation}
with $A_\chi=\int_0^\infty x^{\alpha-1}F\,dx$ and $A_c=\int_0^\infty x^{\alpha-1}G\,dx$. Both averages diverge for $\alpha<1$. This regime, ruled by rare weakly screened spins, is the electronic Griffiths phase.

For $\alpha>1$ the product $xF$ stays below 4, so the limit $T\to0$ may be taken inside the average:
\begin{equation}
\bar\chi(0)=2C\,\overline{T_K^{-1}}=\frac{2C}{T_0}\sqrt{\frac{\alpha}{\alpha-1}} .
\end{equation}
At $\alpha=1$ the mean of $1/T_K$ is infinite, so $\bar\chi$ still diverges. The heat-capacity law holds for every $\alpha>0$, because $G$ decays exponentially; at $\alpha=1$ it gives $\bar c/T\propto L^{-1/2}\to0$.

\subsection*{Step 5: numbers}

Assume $D=$ 20 meV, $\Delta=$ 20 meV and $J=$ 20 meV. Then $T_0=$ 10.0 K, and $\alpha=1$ falls at
\begin{equation}
W_c=\sqrt{\frac{\Delta J}{2\pi}},
\end{equation}
which is 7.98 meV. Compare two assumed disorder strengths: $W=$ 12 meV gives $\alpha=$ 0.442, and $W=$ 6 meV gives $\alpha=$ 1.77. The table lists Gaussian averages of the pair formulas; ``law'' denotes the low-temperature expression for $\bar\chi$.

\begin{center}
\begin{tabular}{ccccc}
\hline
 & \multicolumn{3}{c}{$W=$ 12 meV} & $W=$ 6 meV\\
$T$ (K) & $\bar\chi T_0/C$ & law & $\bar cT_0/(k_BT)$ & $\bar\chi T_0/C$\\
\hline
1 & 4.83 & 4.78 & 2.75 & 2.82\\
0.1 & 13.6 & 12.2 & 5.49 & 3.01\\
0.01 & 39.3 & 36.0 & 15.4 & 3.03\\
\hline
\end{tabular}
\end{center}

For the weaker disorder, the zero-temperature limit of the last column is 3.03.

\subsection*{Step 6: comparison with the general statement}

The general statement is $\bar\chi\sim\bar c/T\sim T^{\alpha-1}$, up to a logarithm. Between the last two rows, the logarithmic slope of $\bar\chi$ against $T$ is −0.459. The bare exponent $\alpha-1$ is −0.558; including $L^{-1/2}$ gives −0.470, which is closer.

The exponent does not depend on the two-spin replacement. Any bounded, positive $F(T_K/T)$ that falls at least as fast as $1/x$ leads to the same integral for $\alpha<1$, with another amplitude. The exponent comes from the Gaussian tail and the quadratic dependence of $\ln T_K$ on $\epsilon$. In this model, a larger $\Delta J$ raises the disorder threshold $W_c$.